# Wind force on an impurity: comments on scattering states and phase shifts

**Premises and signs.** The host is jellium at zero temperature: free, independent electrons of mass $m$ and charge $-e$, with $e>0$. The impurity sits at $\mathbf R=0$. An electron feels the spherical potential energy $V(|\mathbf r-\mathbf R|)$, which stands for the ion with its screening cloud and moves rigidly with $\mathbf R$. It vanishes beyond some radius and is no more singular than $1/r$ at the origin. The partial-wave sums are taken to converge. The force sought is the wind force, the part due to the current-carrying change of the electron occupation. The direct force of the electric field on the ion's charge is not included.

**Comment 1: which density, and which sign of the gradient.** Let $\psi_{\mathbf k}$ be the scattering state with incident wave $e^{i\mathbf k\cdot\mathbf r}$ of unit amplitude and an outgoing scattered wave. If $g_{\mathbf k}$ is the change in occupation of each spin state, then in a volume $\Omega$

$$\delta n(\mathbf r)=\frac{2}{\Omega}\sum_{\mathbf k}g_{\mathbf k}|\psi_{\mathbf k}(\mathbf r)|^2 .\tag{1}$$

The factor 2 counts spin. The Hellmann–Feynman force operator is $-\partial V(|\mathbf r-\mathbf R|)/\partial\mathbf R=+\nabla V$, with $\nabla$ acting on $\mathbf r$. Hence

$$\mathbf F=\int\delta n\,\nabla V\,d^3r=\frac{2}{\Omega}\sum_{\mathbf k}g_{\mathbf k}\,\mathbf f_{\mathbf k},\qquad \mathbf f_{\mathbf k}=\int|\psi_{\mathbf k}|^2\,\nabla V\,d^3r .\tag{2}$$

The equilibrium occupation depends on $|\mathbf k|$ alone. Its density is therefore spherical and exerts no force.

**Comment 2: why outgoing waves.** The premise is that the occupation is set on the incident wave. States with incoming scattered waves are $\psi^{(-)}_{\mathbf k}=(\psi_{-\mathbf k})^*$, so their density is that of $\psi_{-\mathbf k}$. With the same $g_{\mathbf k}$ they would reverse the force.

**Comment 3: the angular integral.** Take $z$ along $\mathbf k$ and write

$$\psi_{\mathbf k}=\sum_{l\ge0}i^l(2l+1)e^{i\delta_l}R_l(r)P_l(\cos\theta),\qquad R_l\to\frac{\sin(kr-l\pi/2+\delta_l)}{kr}.$$

The $R_l$ are real. By axial symmetry $\mathbf f_{\mathbf k}$ lies along $\mathbf k$, so $\partial V/\partial z=V'(r)\cos\theta$ suffices. The factor $\cos\theta$ couples $l$ to $l\pm1$:

$$\int P_lP_{l+1}\cos\theta\,d\Omega_r=\frac{4\pi(l+1)}{(2l+1)(2l+3)},$$

where $d\Omega_r$ is the solid-angle element. Each pair $(l,l+1)$ appears with its complex conjugate. The real part of its coefficient product is

$$\mathrm{Re}\left[i(2l+1)(2l+3)e^{i(\delta_{l+1}-\delta_l)}\right]=(2l+1)(2l+3)\sin(\delta_l-\delta_{l+1}).$$

Therefore

$$f_{\mathbf k}=8\pi\sum_{l\ge0}(l+1)\sin(\delta_l-\delta_{l+1})\int_0^\infty R_lR_{l+1}V'r^2\,dr .\tag{3}$$

**Comment 4: the radial integral needs no knowledge of the core.** Put $u=rR_l$, $v=rR_{l+1}$ and $V=\frac{1}{2}\frac{\hbar^2}{m}U$. The radial equations are

$$u''=\left[\frac{l(l+1)}{r^2}+U-k^2\right]u,\qquad v''=\left[\frac{(l+1)(l+2)}{r^2}+U-k^2\right]v .$$

Define $p=u'-(l+1)u/r$ and $q=v'+(l+1)v/r$. Differentiating and inserting the radial equations gives

$$p'=(U-k^2)u-\frac{l+1}{r}p,\qquad q'=(U-k^2)v+\frac{l+1}{r}q .$$

In $(pq)'$ the terms with $(l+1)/r$ cancel. Since also $uq+pv=(uv)'$,

$$(pq)'=(U-k^2)(uv)'\quad\Longrightarrow\quad \frac{d}{dr}\left[(U-k^2)uv-pq\right]=U'uv .\tag{4}$$

The integrand is thus a total derivative. At the origin $u\sim r^{l+1}$ and $v\sim r^{l+2}$, so the bracket vanishes there. At large $r$, $U=0$, $p\to u'$ and $q\to v'$. With $\alpha=kr-l\pi/2+\delta_l$ and $\beta=kr-(l+1)\pi/2+\delta_{l+1}$ the bracket tends to

$$-\sin\alpha\sin\beta-\cos\alpha\cos\beta=-\cos\left(\frac{\pi}{2}+\delta_l-\delta_{l+1}\right)=\sin(\delta_l-\delta_{l+1}).$$

Returning from $U$ to $V$,

$$\int_0^\infty R_lR_{l+1}V'r^2\,dr=\frac{1}{2}\frac{\hbar^2}{m}\sin(\delta_l-\delta_{l+1}).\tag{5}$$

**Comment 5: where the square comes from.** One sine in (3) comes from interference between neighbouring partial waves, the other from (5). Together,

$$\mathbf f_{\mathbf k}=\frac{\hbar^2k^2}{m}\,\sigma_{\rm tr}(k)\,\hat{\mathbf k},\qquad \sigma_{\rm tr}=\frac{4\pi}{k^2}\sum_{l\ge0}(l+1)\sin^2(\delta_l-\delta_{l+1}).\tag{6}$$

No term is negative, so attractive and repulsive scatterers are both pushed along $\mathbf k$.

**Comment 6: this sum is the transport cross-section.** The scattering amplitude is $f(\theta)=k^{-1}\sum_l(2l+1)e^{i\delta_l}\sin\delta_l\,P_l(\cos\theta)$. The same angular integrals give

$$\int(1-\cos\theta)|f|^2d\Omega_r=\frac{4\pi}{k^2}\sum_l\left[(2l+1)\sin^2\delta_l-2(l+1)\sin\delta_l\sin\delta_{l+1}\cos(\delta_l-\delta_{l+1})\right].$$

Split $2l+1=(l+1)+l$ and shift the index in the second part, so that $\sum_l l\sin^2\delta_l=\sum_l(l+1)\sin^2\delta_{l+1}$. The identity

$$\sin^2a+\sin^2b-2\sin a\sin b\cos(a-b)=\sin^2(a-b)$$

then produces the sum in (6). Equation (6) therefore reads: incident flux $\hbar k/m$, times momentum $\hbar k$, times the cross-section weighted by the lost fraction $1-\cos\theta$ of forward momentum.

**Comment 7: from one state to the current.** In linear response at zero temperature $g_{\mathbf k}$ is confined to the Fermi surface, whatever its dependence on direction. Thus $k\,\sigma_{\rm tr}(k)$ may be taken out of the sum at $k_F$:

$$\mathbf F=\hbar k_F\sigma_{\rm tr}(k_F)\left[\frac{2}{\Omega}\sum_{\mathbf k}g_{\mathbf k}\frac{\hbar\mathbf k}{m}\right].$$

The bracket is the particle flux of the incident waves, which equals $-\mathbf j/e$ for electric current density $\mathbf j$. Hence

$$\boxed{\mathbf F=-\frac{\hbar k_F}{e}\,\sigma_{\rm tr}(k_F)\,\mathbf j}\tag{7}$$

The minus sign means that the force follows the electron flow, opposite to $\mathbf j$.

**Comment 8: what the s-wave bound covers.** Define $K$ by $\mathbf F=eK\mathbf j$, so that $K=-\hbar k_F\sigma_{\rm tr}/e^2$ has the unit of a resistivity. If $\delta_0$ is the only nonzero phase shift, the sum in (6) is $\sin^2\delta_0$ and

$$|K|=\frac{4\pi\hbar}{e^2k_F}\sin^2\delta_0\le\frac{4\pi\hbar}{e^2k_F}.\tag{8}$$

Equality holds at $\delta_0=\pi/2$, up to multiples of $\pi$. The premise of pure s-wave scattering matters: with $\delta_1=\pi/2$ as the only nonzero phase shift, the sum is $1+2=3$, and $|K|$ is three times the s-wave limit.

**Comment 9: what the Friedel sum fixes.** For an impurity whose excess charge $Z$ is fully screened, the Friedel sum rule, counting both spins, is

$$Z=\frac{2}{\pi}\sum_{l\ge0}(2l+1)\delta_l(k_F).\tag{9}$$

It constrains one combination of phase shifts, whereas the force depends on differences between neighbours. For $Z=1$ and pure s-wave scattering, (9) gives $\delta_0=\pi/2$, and the bound (8) is reached. Sharing the same sum among several $l$ can change the force.

**Numerical illustration: a model of Zn in a Cu line.** The host is represented by jellium with an assumed $k_F$ of 13.5 nm$^{-1}$, and the impurity by $Z=1$. The assumed phase shifts are $\delta_0=$ 0.4 and $\delta_1=$ 0.25, in radians, with $\delta_l=0$ assumed for $l\ge3$. The Friedel sum then fixes

$$\delta_2=\frac{1}{5}\left(\frac{\pi}{2}-\delta_0-3\delta_1\right),$$

which is 0.0842. The sum in (6) becomes

$$S=\sin^2(\delta_0-\delta_1)+2\sin^2(\delta_1-\delta_2)+3\sin^2\delta_2 .$$

For a given current density of 10⁶ A/cm², the results of the model are:

| Quantity | Value |
|---|---|
| $S$ | 0.0980 |
| $\sigma_{\rm tr}=4\pi S/k_F^2$ | 0.676 Å² |
| $\lvert\mathbf F\rvert$, along the electron flow | 6.01 × 10⁻¹⁶ N |
| $K$ | −3.75 × 10⁻⁷ Ω m |
| s-wave limit of $\lvert K\rvert$ | 3.82 × 10⁻⁶ Ω m |

Placing the whole Friedel sum in $l=0$ would raise the force by a factor $1/S$, which is 10.2. In this model the screening charge is the same in both cases; the difference in force comes entirely from how that charge is distributed over angular momentum.